# Current and Capacitance Barriers of an Inhomogeneous Schottky Contact

## Two kinds of patch

Consider a metal contact on an n-type semiconductor. Half of its area has barrier energy $\Phi_m+\sigma$ and the other half $\Phi_m-\sigma$. The barrier $\Phi$ is measured from the metal Fermi level up to the conduction-band edge at the interface. The mean is $\Phi_m$ and the standard deviation is $\sigma$.

Thermionic current through a patch is proportional to $e^{-\Phi/kT}$. If the patches conduct independently, the area average is

$$\tfrac12\left[e^{-(\Phi_m+\sigma)/kT}+e^{-(\Phi_m-\sigma)/kT}\right]=e^{-\Phi_m/kT}\cosh\frac{\sigma}{kT}.$$

An observer who believes the contact uniform writes this as $e^{-\Phi_{ap}/kT}$ and finds the apparent barrier

$$\Phi_{ap}=\Phi_m-kT\ln\cosh\frac{\sigma}{kT}.$$

For $\sigma\ll kT$, $\ln\cosh x\simeq x^2/2$ gives $\Phi_{ap}\simeq\Phi_m-\sigma^2/(2kT)$. For $\sigma\gg kT$, $\cosh x\simeq e^x/2$ gives $\Phi_{ap}\simeq\Phi_m-\sigma+kT\ln2$: the low half carries nearly all the current.

The capacitance of a wide patch varies as $U^{-1/2}$, where $U$ is its band bending in energy units, less a small thermal term derived below. Averaging over $U_m\pm\sigma$ cancels the linear terms:

$$\tfrac12\left[(U_m+\sigma)^{-1/2}+(U_m-\sigma)^{-1/2}\right]\simeq U_m^{-1/2}\left(1+\frac{3\sigma^2}{8U_m^2}\right).$$

The current compares $\sigma$ with $kT$, about 0.026 eV at room temperature. The capacitance compares it with $U_m$, which is of order 1 eV. For wide patches, this difference of scale is why the two measurements disagree.

## Thermionic emission from one patch

Let $x$ point from the semiconductor into the metal, along a principal axis of each conduction valley. At forward bias $V$, let the electron Fermi level of the semiconductor remain flat up to the interface, at $qV$ above that of the metal. For nondegenerate electrons the occupation at the interface is

$$f=\exp\left[-\frac{\Phi-qV}{kT}-\sum_i\frac{p_i^2}{2m_ikT}\right].$$

There are $2/h^3$ spin states per unit phase-space volume. If every electron moving towards the metal is transmitted, one valley supplies

$$J_\rightarrow=\frac{2q}{h^3}\int_{p_x>0}\frac{p_x}{m_x}f\,d^3p.$$

The $p_x$ integral is $\int_0^\infty(p_x/m_x)e^{-p_x^2/2m_xkT}dp_x=kT$. The other two give $\sqrt{2\pi m_ykT}\sqrt{2\pi m_zkT}$. Summing over valleys,

$$J_\rightarrow=A^*T^2e^{-(\Phi-qV)/kT},\qquad A^*=\frac{4\pi qk^2}{h^3}\sum_{\rm valleys}\sqrt{m_ym_z}.$$

The opposite flux starts in the metal and does not depend on $V$ when $\Phi$ is fixed. It must cancel $J_\rightarrow$ at $V=0$, so

$$J(\Phi)=A^*T^2e^{-\Phi/kT}\left(e^{qV/kT}-1\right).$$

Now let the area distribution of barriers be

$$p(\Phi)=\frac{1}{\sqrt{2\pi}\,\sigma}\exp\left[-\frac{(\Phi-\Phi_m)^2}{2\sigma^2}\right],$$

independent of bias. All patches share $A^*$, $T$ and $V$, and each is wide enough for its interface barrier to control its own current. Then only $\langle e^{-\Phi/kT}\rangle$ remains to be found, and the apparent barrier is defined by

$$\Phi_{ap}=-kT\ln\langle e^{-\Phi/kT}\rangle.$$

## First derivation: completing the square

Put $x=\Phi-\Phi_m$. The exponent in the average, apart from $-\Phi_m/kT$, is

$$-\frac{x}{kT}-\frac{x^2}{2\sigma^2}
=-\frac{1}{2\sigma^2}\left(x+\frac{\sigma^2}{kT}\right)^2+\frac{\sigma^2}{2(kT)^2}.$$

Expanding the square confirms this: its cross term is $-x/kT$, and its constant $-\sigma^2/[2(kT)^2]$ is cancelled by the last term. The shifted Gaussian has the same normalization as the original one, so its integral is one:

$$\langle e^{-\Phi/kT}\rangle=\exp\left[-\frac{\Phi_m}{kT}+\frac{\sigma^2}{2(kT)^2}\right].$$

Taking $-kT$ times the logarithm gives

$$\boxed{\Phi_{ap}=\Phi_m-\frac{\sigma^2}{2kT}}.$$

The shifted Gaussian is the distribution of barriers weighted by current. Its width is still $\sigma$, but its centre is

$$\Phi_d=\Phi_m-\frac{\sigma^2}{kT}.$$

The dominant barrier therefore lies twice as far below the mean as the apparent barrier does. The difference is the cost of rarity: patches near $\Phi_d$ conduct well but cover little area. Half the current passes through barriers below $\Phi_d$, which occupy the area fraction of a Gaussian lying more than $\sigma/kT$ standard deviations below its mean.

The integral ran over all real $\Phi$, although negative barriers do not obey the emission law. This is harmless if $\Phi_d$ is many $\sigma$ above zero. The dominant patches must also remain depleted at the bias used.

## Second derivation: following the activation energy

Let $\beta=1/kT$ and $Z(\beta)=\langle e^{-\beta\Phi}\rangle$, with the barrier distribution held fixed as $\beta$ varies. Define

$$E(\beta)=-\frac{d\ln Z}{d\beta}=\frac{\langle\Phi e^{-\beta\Phi}\rangle}{\langle e^{-\beta\Phi}\rangle}.$$

This is the current-weighted mean barrier. It is also the activation energy read from the local slope of a Richardson plot, $\ln(J_s/T^2)$ against $\beta$, where $J_s=A^*T^2Z$ is the saturation current density.

The Gaussian satisfies $p'(\Phi)=-(\Phi-\Phi_m)p(\Phi)/\sigma^2$. Use this and integrate by parts; the boundary terms vanish because the Gaussian falls faster than the exponential can grow:

$$\int(\Phi-\Phi_m)p\,e^{-\beta\Phi}d\Phi=-\sigma^2\int p'e^{-\beta\Phi}d\Phi=-\beta\sigma^2Z.$$

Division by $Z$ gives $E(\beta)=\Phi_m-\beta\sigma^2$. Since $Z(0)=1$, integration from zero yields

$$\ln Z=-\int_0^\beta E(\beta')d\beta'=-\beta\Phi_m+\tfrac12\beta^2\sigma^2.$$

Hence $\Phi_{ap}=-\ln Z/\beta=\Phi_m-\beta\sigma^2/2$, the boxed result. The factor one half now has another reading. The apparent barrier is the average of the activation energy over the interval from $0$ to $\beta$, and that energy falls linearly.

The Richardson plot is consequently curved. At a given temperature its slope gives $\Phi_d$, not $\Phi_{ap}$. Extrapolating the tangent to $\beta=0$ gives

$$\ln A^*-\beta\Phi_m+\tfrac12\beta^2\sigma^2+\beta E(\beta)=\ln A^*-\tfrac12\beta^2\sigma^2,$$

so the inferred Richardson constant is too small by the factor $\exp[-\sigma^2/(2k^2T^2)]$.

## What each derivation assumes

Both derivations assume independent parallel patches and a fixed Gaussian distribution. The first shows where the Gaussian form matters: around $\Phi_d$, in the low-barrier tail. A good fit near the mean does not establish the result if that tail is different.

The second can be freed from the Gaussian. For any distribution with the required averages, differentiating $E$ gives

$$\frac{dE}{d\beta}=-\frac{\langle\Phi^2e^{-\beta\Phi}\rangle}{Z}+\left(\frac{\langle\Phi e^{-\beta\Phi}\rangle}{Z}\right)^2=-\mathrm{Var}_\beta(\Phi),$$

where the variance is current-weighted. Integrating once gives $E(\beta)$. Averaging it over $\beta$ and exchanging the order of integration gives

$$\Phi_{ap}=\Phi_m-\frac1\beta\int_0^\beta(\beta-\beta')\,\mathrm{Var}_{\beta'}(\Phi)\,d\beta'.$$

For a Gaussian the variance stays at $\sigma^2$, and the integral is $\beta^2\sigma^2/2$. For another shape, the same formula holds to leading order when all the barriers lie within much less than $kT$ of the mean, because the weighting has then hardly changed the variance. A small $\sigma$ alone is not enough: if a fraction $10^{-4}$ of the area lies 0.5 eV below the rest, $\sigma$ is only 5 meV, yet at 300 K the apparent barrier is 0.26 eV below the mean. In the two-patch contact every barrier lies exactly $\sigma$ from the mean, so there $\sigma\ll kT$ is sufficient.

A uniform distribution between $\Phi_m-w$ and $\Phi_m+w$, with $w=\sqrt3\sigma$, has the same mean and standard deviation. Direct integration gives

$$\Phi_{ap}=\Phi_m-kT\ln\frac{\sinh(w/kT)}{w/kT}.$$

At low temperature its current crowds against the lower edge. The weighted distribution there is nearly an exponential of variance $(kT)^2$, smaller than $\sigma^2$, so the lowering is weaker than the Gaussian one.

A finite contact imposes a further limit. Among $M$ independent patches, the number near $\Phi_d$ is roughly $M\exp[-\sigma^2/(2k^2T^2)]$, apart from factors that vary slowly. Requiring at least one gives

$$\frac{\sigma}{kT}\lesssim\sqrt{2\ln M}.$$

At lower temperatures the Gaussian average relies on patches that a typical contact does not contain, and the formula exaggerates the lowering.

## Why capacitance returns the mean

First take a uniform barrier. Let $\psi$ be the electrostatic potential relative to the neutral bulk, $N$ the donor density and $\varepsilon$ the permittivity. Let $z$ be the depth measured from the interface. Under reverse bias $V_R$, with the electrons in equilibrium with the bulk,

$$\varepsilon\psi''=-qN\left(1-e^{q\psi/kT}\right).$$

Multiply by $\psi'$ and integrate, using $\psi=\psi'=0$ in the bulk:

$$\frac{\varepsilon}{2}(\psi')^2=N\left[-q\psi+kT\left(e^{q\psi/kT}-1\right)\right].$$

At the interface $-q\psi_s=\Phi-\zeta+qV_R$, where $\zeta$ is the energy of the bulk band edge above the bulk Fermi level. For nondegenerate doping $\zeta=kT\ln(N_c/N)$, with $N_c$ the effective density of states. The surface exponential is negligible in depletion. With $F$ the interface field,

$$\frac{\varepsilon F^2}{2}=NU,\qquad U=\Phi-\zeta-kT+qV_R.$$

The charge per area is $Q=\varepsilon F=\sqrt{2\varepsilon NU}$. Differentiating with respect to $V_R$ gives the capacitance per area:

$$C=q\sqrt{\frac{\varepsilon N}{2U}},\qquad \frac1{C^2}=\frac{2U}{q^2\varepsilon N}.$$

The line reaches zero at $qV_R=-(\Phi-\zeta-kT)$. Adding $\zeta+kT$ to the magnitude of this intercept energy recovers $\Phi$.

**Wide patches.** If patches are much wider than the depletion layer, their capacitances add. Write $U=U_m+x$, with $\langle x\rangle=0$ and $\langle x^2\rangle=\sigma^2$. To second order,

$$\langle U^{-1/2}\rangle=U_m^{-1/2}\left(1+\frac{3\sigma^2}{8U_m^2}\right).$$

Therefore $1/C^2$ is proportional to $y=U_m-3\sigma^2/(4U_m)$. Let $U_1$ and $U_2$ be the values of $U_m$ at two reverse biases. The line through the two points has slope

$$s=\frac{y_2-y_1}{U_2-U_1}=1+\frac{3\sigma^2}{4U_1U_2}.$$

The extrapolated value of $U$ at the first bias is $y_1/s\simeq U_1-3\sigma^2/(4U_1)-3\sigma^2/(4U_2)$. The extracted barrier is thus

$$\Phi_{CV}=\Phi_m-\frac{3\sigma^2}{4}\left(\frac1{U_1}+\frac1{U_2}\right).$$

It is the mean with a small correction.

**Fine patches.** Suppose instead that the barrier varies with lateral period $L$ much smaller than the depletion width $W$. In the depleted region the donor charge is uniform, so each lateral harmonic of the potential obeys Laplace's equation. The slowest decays as $e^{-2\pi z/L}$. At the depletion edge, where electrons begin to matter, the potential is laterally uniform up to terms of order $e^{-2\pi W/L}$. Nearer the interface the potential varies, but the electron density is negligible. The laterally averaged potential consequently obeys the one-dimensional equation with the mean surface potential, and the intercept gives $\Phi_m$ up to exponentially small terms.

Fine patches do change the current. For one harmonic of amplitude $\delta$, the band edge in front of the lowest spot is, near the interface,

$$E_c(z)\simeq\Phi_m-\delta e^{-2\pi z/L}-qFz.$$

Its initial slope is $2\pi\delta/L-qF$. If $\delta>qFL/2\pi$, the edge first rises and electrons must cross a saddle above the interface value. This is pinch-off. The current formula then needs the distribution of saddle energies. Since $F$ changes with bias, that distribution also depends on bias.

## A silicon example

Take $\Phi_m=0.85$ eV, $\sigma=0.07$ eV, $N=10^{16}$ cm$^{-3}$ and $T=300$ K. The relative permittivity is 11.7, and the longitudinal and transverse masses are 0.92 and 0.19 electron masses. For current along a cube axis, the valley sum is $2(0.19)+4\sqrt{0.92\times0.19}=2.05$ electron masses, which gives $A^*=246.6$ A cm$^{-2}$ K$^{-2}$.

With $kT=0.02585$ eV,

$$\frac{\sigma^2}{2kT}=\frac{0.0049}{0.0517}\ \text{eV}=0.095\ \text{eV},\qquad \Phi_{ap}=0.755\ \text{eV}.$$

The dominant barrier is 0.660 eV, more than nine standard deviations above zero. Half the current flows through 0.34% of the area. The saturation current density is

$$J_s=246.6\,(300)^2e^{-0.7552/0.02585}=4.6\times10^{-6}\ \text{A/cm}^2,$$

39 times that of a uniform contact at the mean barrier. At 0.2 V forward bias the current density is 0.0104 A/cm$^2$. With $\zeta=0.2047$ eV, a patch at the dominant barrier still has $0.6605-0.2047-0.2=0.256$ eV of band bending, about ten $kT$. The tangent to the Richardson plot would return 2.6% of the true $A^*$.

With $\Phi_m$ and $\sigma$ held fixed, the apparent barrier rises from 0.708 eV at 200 K to 0.779 eV at 400 K. The uniform distribution of equal $\sigma$ gives 0.787 eV at 300 K, 31 meV above the Gaussian result. The shape of the tail therefore matters even when $\sigma$ is known.

For $10^6$ patches the sampling limit is 155 K. One random contact of that size gives 0.755 eV at 300 K, in agreement with the formula. At 80 K it gives 0.594 eV, while the formula gives 0.495 eV; other random contacts of the same size give about 0.56 to 0.62 eV. The limit is not sharp: a typical contact of this size already lies about 5 meV above the formula at 200 K and about 15 meV above it at 155 K.

For capacitance, $\Phi_m-\zeta-kT=0.619$ eV. Reverse biases of 1 and 3 V give $U_1=1.619$ eV and $U_2=3.619$ eV, so

$$\Phi_m-\Phi_{CV}=\frac{3(0.0049)}{4}\left(\frac1{1.619}+\frac1{3.619}\right)\text{eV}=3.3\ \text{meV}.$$

The current lowers the barrier by 95 meV, the capacitance by about 3 meV.

A two-dimensional Poisson calculation with mobile electrons tests both capacitance limits. It uses 32 barriers ranked to follow the Gaussian across half a lateral period. Half-periods of 50, 1000 and 20000 nm give $\Phi_{CV}=0.8500$, 0.8476 and 0.8467 eV. The first is the mean; the last agrees with the parallel-patch value. Halving the depth spacing shifts the 50 nm result by $-0.03$ meV.

At zero bias the interface field is 0.0438 MV/cm, or 4.38 meV/nm in energy. For $L=100$ nm the single-harmonic estimate puts pinch-off at $\delta=4.38\times100/2\pi=70$ meV, equal to $\sigma$. In the stripe calculation, taking the highest band edge along each line normal to the interface, pinch-off raises the apparent barrier by 26 meV at the 50 nm half-period, relative to the same stripes without it, whose own lowering is 78 meV. Resolving the mesh fully, in depth and across each stripe, adds about 0.7 meV, so the converged rise is about 27 meV. For these 32 barriers the rise at the two larger half-periods is below 0.3 meV. They do not sample the far Gaussian tail, so these results are specific to this profile. One that reaches further into the tail has narrower low spots and a larger rise, and can be pinched off even at the 1000 nm half-period: by less than 1 meV with 128 ranked barriers and by about 3 meV with 256.

## Beside a real contact

These inputs are rough values in the regime of platinum silicide on n-type silicon; $\sigma$ in particular depends on how the contact is made. One assumption open to doubt is that patches are wide enough to escape pinch-off. The depletion width, here 283 nm at zero bias, sets the scale: with $qF\simeq2U/W$, the single-harmonic condition for avoiding it is $L>\pi\delta W/U$. For a spot as deep as the dominant barrier, $\delta=\sigma^2/kT=0.19$ eV, this means periods above about 270 nm at zero bias, and about 330 nm at 0.2 V forward bias, where the field is weaker. A profile whose low spots are narrower than those of a sinusoid needs longer periods still. Finer variation would reduce the current effect, by about 27 meV in the stripe example with its 100 nm period, while capacitance would still return the mean to within a few meV.

Other corrections also separate the two measurements. The image energy $-q^2/(16\pi\varepsilon z)$ added to $-qFz$ has its maximum at $-q\sqrt{qF/4\pi\varepsilon}$, a lowering of 23 meV at zero bias. It affects the current but not the band bending that sets the depletion charge. A semiclassical tunnelling estimate for a sharp triangular barrier, using the lightest mass, gives a lowering of 13 meV; it ignores the rounding of the barrier top by the image force, which makes the tunnelling contribution smaller, so the two lowerings do not simply add.

Finite transport to the interface acts the other way. Emission removes electrons at the velocity $v_R=A^*T^2/(qN_c)$, about $5\times10^6$ cm/s for $N_c=2.74\times10^{19}$ cm$^{-3}$. If the semiconductor supplies them at a velocity $v_D$, the two steps in series reduce the current by $1+v_R/v_D$. If $v_D$ is the saturation velocity, roughly $10^7$ cm/s, the apparent barrier rises by $kT\ln(1+v_R/v_D)=11$ meV. The low-field estimate $v_D\simeq\mu F$, with a mobility $\mu$ of 1000 to 1250 cm$^2$/V s, is 4 to $5\times10^7$ cm/s and gives only 2 to 3 meV, so 11 meV is the high end. The ideal $A^*$ also omits scattering and quantum reflection; effective values measured on n-type silicon are about half of it.

The mean barrier may also drift with temperature. The Gaussian effect alone raises $\Phi_{ap}$ by $\sigma^2/(2kT^2)=0.32$ meV/K at 300 K. If the mean followed the whole silicon gap, roughly $-0.25$ meV/K, most of that rise would be hidden. A weak temperature dependence of the current barrier is therefore not proof of a uniform contact. Comparing it with the capacitance barrier at the same temperature is more direct, provided that the Richardson constant and the contact area are known, image-force lowering, tunnelling and finite transport are allowed for, the doping is uniform and traps do not contribute to the capacitance. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Mean barrier (rough input): 0.85 eV
Standard deviation (rough input): 0.07 eV
Temperature: 300 K
Donor density (rough input): 1e+16 cm^-3
Relative permittivity (rough input): 11.7 
Longitudinal mass (rough input): 0.92 m0
Transverse mass (rough input): 0.19 m0
kT: 0.02585 eV
sigma/kT: 2.708 
Richardson constant: 246.6 A cm^-2 K^-2
Density of states Nc: 2.744e+19 cm^-3
Bulk band edge minus Fermi level: 0.2047 eV
Zero-bias depletion width: 283 nm
Apparent barrier at 200 K: 0.7078 eV
Apparent barrier at 300 K: 0.7552 eV
Apparent barrier at 400 K: 0.7789 eV
Lowering at 300 K: 94.77 meV
Dominant barrier = Richardson slope: 0.6605 eV
Area carrying half the current: 0.3386 %
Richardson intercept / true constant: 0.02558 
Saturation current density: 4.56e-06 A/cm2
Same, uniform mean barrier: 1.167e-07 A/cm2
Current enhancement: 39.09 
Forward bias: 0.2 V
Current density at forward bias: 0.01044 A/cm2
Patches in random contact: 1e+06 
Random contact, apparent at 300 K: 0.7552 eV
Random contact, apparent at 80 K: 0.5937 eV
Gaussian formula at 80 K: 0.4946 eV
Tail-sampling temperature: 154.5 K
Reverse biases for C-V line: 1.0 and 3.0 V
C-V barrier, wide Gaussian patches: 0.84671 eV
C-V barrier, expansion formula: 0.84672 eV
C-V barrier, parallel stripes: 0.84671 eV
2D half-period 50 nm: C-V barrier 0.85002 eV, pinch-off rise 26.12 meV
2D half-period 1000 nm: C-V barrier 0.84757 eV, pinch-off rise -0.00 meV
2D half-period 20000 nm: C-V barrier 0.84673 eV, pinch-off rise -0.00 meV
C-V shift, depth mesh halved: -0.031 meV
Pinch-off shift, mesh halved: 0.29 meV
Zero-bias interface field: 0.0438 MV/cm
Interface field at 3 V reverse: 0.106 MV/cm
Image-force lowering: 23.2 meV
Tunnelling lowering, sharp-top WKB: 13 meV
Drift velocity (rough input): 1e+07 cm/s
Apparent rise from finite drift: 10.6 meV
Error if free-electron A used: 18.6 meV
Degeneracy ratio N/Nc: 0.00036 
Apparent-barrier drift from sigma: 0.316 meV/K
Gap drift (rough input): -0.25 meV/K
Apparent barrier, box of equal sigma: 0.7866 eV
```
